\section*{Reduction of the 9j symbol with one zero argument}

\subsection*{Statement}

Write $[x]=2x+1$. The 9j symbol is defined by the recoupling coefficient
\begin{equation}
\langle (ab)e\,(cd)e';g\,|\,(ac)f\,(bd)f';g\rangle
=\sqrt{[e][e'][f][f']}
\begin{Bmatrix} a&b&e\\ c&d&e'\\ f&f'&g\end{Bmatrix},
\label{def}
\end{equation}
with Condon--Shortley phases. For $g=0$ it vanishes unless $e'=e$ and $f'=f$. If in addition $(a,b,e)$, $(c,d,e)$, $(a,c,f)$ and $(b,d,f)$ satisfy the triangle conditions, then
\begin{equation}
\begin{Bmatrix} a&b&e\\ c&d&e\\ f&f&0\end{Bmatrix}
=\frac{(-1)^{b+c+e+f}}{\sqrt{[e][f]}}
\begin{Bmatrix} a&b&e\\ d&c&f\end{Bmatrix}.
\label{main}
\end{equation}
A zero elsewhere is moved to the corner by exchanging rows or columns. Each exchange of two rows or two columns gives a factor $(-1)^{\Sigma}$, where $\Sigma$ is the sum of the nine arguments. For a row of zeros and a triad $(a,b,c)$,
\begin{equation}
\begin{Bmatrix} a&b&c\\ 0&0&0\\ a&b&c\end{Bmatrix}
=\frac{1}{\sqrt{[a][b][c]}}.
\label{three}
\end{equation}

For a vector operator that acts on $l$ and leaves $s$ alone, with integer $l,l'$, the symbol needed is
\begin{equation}
\begin{Bmatrix} l&l'&1\\ s&s&0\\ j&j'&1\end{Bmatrix}
=\frac{(-1)^{l+s+j'+1}}{\sqrt{3[s]}}
\begin{Bmatrix} l&l'&1\\ j'&j&s\end{Bmatrix}.
\label{spect}
\end{equation}

\subsection*{Smallest model: band-edge transitions}

A model semiconductor has, at the zone centre, a conduction orbital $S$ with $l=0$ and valence orbitals $P_m$ with $l'=1$, each with spin $s=1/2$. Electric dipole transitions are described by the momentum operator $\mathbf p$, taken to act on the orbital factor alone. The phase of $S$ is chosen so that $\langle S|p_z|P_0\rangle=p_0>0$. The valence states have the spin--orbit energy $\lambda\,\mathbf L\cdot\mathbf S$, with $\mathbf L$ and $\mathbf S$ in units of $\hbar$.

For total projection $1/2$ three states suffice: $S{\uparrow}$, $P_1{\downarrow}$ and $P_0{\uparrow}$. In the last two,
\begin{equation}
\mathbf L\cdot\mathbf S=
\begin{pmatrix}-1/2&1/\sqrt2\\ 1/\sqrt2&0\end{pmatrix}.
\label{ls}
\end{equation}
Its eigenvalues are $1/2$ for $j'=3/2$ and $-1$ for $j'=1/2$. With the component on $P_1{\downarrow}$ positive, which is the Condon--Shortley choice for the coupling order $(l's)$, the eigenvectors are
\begin{equation}
u_{3/2}=\begin{pmatrix}\sqrt{1/3}\\ \sqrt{2/3}\end{pmatrix},\qquad
u_{1/2}=\begin{pmatrix}\sqrt{2/3}\\ -\sqrt{1/3}\end{pmatrix}.
\label{vec}
\end{equation}
Since $p_z$ conserves spin, the matrix elements $M_{j'}=\langle S{\uparrow}|p_z|j',1/2\rangle$ are
\begin{equation}
M_{3/2}=\sqrt{2/3}\,p_0,\qquad M_{1/2}=-\sqrt{1/3}\,p_0 .
\label{direct}
\end{equation}

\subsection*{Comparison with the general statement}

Reduced elements follow the convention
\begin{equation}
\langle jm|T^k_q|j'm'\rangle=(-1)^{j-m}
\begin{pmatrix} j&k&j'\\ -m&q&m'\end{pmatrix}\langle j\|T^k\|j'\rangle .
\label{we}
\end{equation}
Hence $\langle 0\|p\|1\rangle=-\sqrt3\,p_0$ and $\langle s\|1\|s\rangle=\sqrt{[s]}=\sqrt2$. The standard formula for a coupled product of operators, applied to $\mathbf p$ and the unit operator of spin, gives
\begin{equation}
\langle \tfrac12\|p\|j'\rangle=\sqrt{2\cdot3\,[j']}
\begin{Bmatrix}0&1&1\\ \tfrac12&\tfrac12&0\\ \tfrac12&j'&1\end{Bmatrix}
\sqrt2\,(-\sqrt3\,p_0)=-\sqrt{[j']}\,p_0 ,
\label{red}
\end{equation}
because \eqref{spect} makes the 9j symbol equal to $1/6$ for both $j'$. The 3j symbols in \eqref{we} for $m=m'=1/2$ are $-1/\sqrt6$ for $j'=3/2$ and $1/\sqrt6$ for $j'=1/2$. Their products with \eqref{red} reproduce \eqref{direct}, signs included.

For numbers, take the assumed parameters $\lambda=$ 0.2 eV and $E_P=2p_0^2/m_e=$ 24 eV, where $m_e$ is the free-electron mass. The valence splitting is $3\lambda/2=$ 0.300 eV, and

\begin{center}
\begin{tabular}{lcc}
 & $j'=3/2$ & $j'=1/2$\\
\hline
$M_{j'}/\hbar$ from \eqref{direct}, nm$^{-1}$ & 10.25 & −7.245\\
$M_{j'}/\hbar$ from \eqref{we} and \eqref{red}, nm$^{-1}$ & 10.25 & −7.245\\
$2M_{j'}^2/m_e$, eV & 16.0 & 8.00
\end{tabular}
\end{center}

The squared elements stand in the ratio $2:1$ and add up to $p_0^2$.

\subsection*{Proof}

The expansion of the 9j symbol in 6j symbols reads, for the arguments of \eqref{main},
\begin{equation}
\sum_x(-1)^{2x}[x]
\begin{Bmatrix}a&c&f\\ f&0&x\end{Bmatrix}
\begin{Bmatrix}b&d&f\\ c&x&e\end{Bmatrix}
\begin{Bmatrix}e&e&0\\ x&a&b\end{Bmatrix}.
\label{sum}
\end{equation}
The triad $(a,0,x)$ leaves $x=a$. From
\begin{equation}
\begin{Bmatrix}p&q&r\\ 0&r&q\end{Bmatrix}=\frac{(-1)^{p+q+r}}{\sqrt{[q][r]}}
\label{sixzero}
\end{equation}
and the 6j symmetries, the first factor is $(-1)^{a+c+f}/\sqrt{[a][f]}$ and the third is $(-1)^{a+b+e}/\sqrt{[a][e]}$. The factor $[a]$ cancels, and the total phase is $(-1)^{4a+b+c+e+f}=(-1)^{b+c+e+f}$. The middle factor equals the 6j symbol in \eqref{main} after an exchange of upper and lower arguments in its last two columns and a swap of its first two columns. This proves \eqref{main}.

For \eqref{three}, exchange the last two rows. The factor is $(-1)^{2(a+b+c)}=1$, since $a+b+c$ is an integer. Then \eqref{main} with $f=0$ and \eqref{sixzero} each supply the phase $(-1)^{a+b+c}$, and the roots combine to $1/\sqrt{[a][b][c]}$.

For \eqref{spect}, exchange the last two rows and apply \eqref{main}. The phase exponent is
\begin{equation}
(l+l'+2s+j+j'+2)+(l'+j+1+s)=(l+s+j'+1)+2(l'+s+j+1).
\end{equation}
The last term is even because $l'$ and $s+j$ are integers, which leaves the phase in \eqref{spect}.